# Supercell convergence and inverse-volume extrapolation of shallow-donor contact coupling: test program

```python
"""Contact density of a shallow donor in a periodic supercell.

Result under test: with a uniform compensating background and no overlap,
to second order in lam,
    n(0)/n_inf = 1 + 11*lam - (2179/8)*lam**2,   lam = -2*pi/(3*V),
so n(0) is linear in 1/V for large cells. Overlap of the envelopes spoils this
law at the zone centre; a suitable Bloch phase between the images restores it.
Symbols: a = donor radius (unit of length), x = L/a = cell side, V = x**3,
n(0) = envelope density at the nucleus, n_inf = 1/pi = its isolated value.
Energies are in effective hartrees (twice the donor rydberg).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import eval_jacobi

pi = np.pi


# ---------- periodic envelope equation in plane waves ----------
def integer_vectors(radius):
    line = np.arange(-radius, radius + 1)
    grid = np.array(np.meshgrid(line, line, line, indexing="ij"))
    vectors = grid.reshape(3, -1).T
    return vectors[(vectors**2).sum(axis=1) <= radius**2]


far = (integer_vectors(40)**2).sum(axis=1).astype(float)
lattice_sum = np.sum(far[far > 0]**-2) + 4 * pi / 40   # sum of 1/|n|^4

CUT_LOW, CUT_HIGH = 8, 12
waves = integer_vectors(CUT_HIGH)
# Waves related by permuting the axes are combined into symmetric orbits.
reps, orbit_of, orbit_size = np.unique(
    np.sort(waves, axis=1), axis=0, return_inverse=True, return_counts=True)
order = np.argsort(np.ravel(orbit_of), kind="stable")
waves = waves[order].astype(float)
reps = reps.astype(float)
starts = np.concatenate(([0], np.cumsum(orbit_size)[:-1]))
dist2 = ((reps**2).sum(axis=1)[:, None] + (waves**2).sum(axis=1)[None, :]
         - 2 * reps @ waves.T)
kernel = np.where(dist2 > 0.5, 1 / np.maximum(dist2, 0.5), 0.0)
coulomb = np.add.reduceat(kernel, starts, axis=1)
coulomb *= np.sqrt(orbit_size[:, None] / orbit_size[None, :])
coulomb = 0.5 * (coulomb + coulomb.T)
rep_norm2 = (reps**2).sum(axis=1)
del dist2, kernel


def supercell_ratio(x, twist=0.0):
    """n(0)/n_inf of the lowest state at wavevector (2 pi/L)*twist*(1,1,1)."""
    values = []
    for cut in (CUT_LOW, CUT_HIGH):
        keep = np.where(rep_norm2 <= cut**2)[0]
        ham = -(x / pi) * coulomb[np.ix_(keep, keep)]
        kinetic = 2 * pi**2 * ((reps[keep] + twist)**2).sum(axis=1)
        ham[np.diag_indices_from(ham)] += kinetic
        vec = eigh(ham, subset_by_index=[0, 0])[1][:, 0]
        amplitude = np.sum(vec * np.sqrt(orbit_size[keep]))
        # Waves beyond the cutoff follow the nuclear cusp, c ~ 1/|n|^4.
        norm2 = rep_norm2[keep]
        nonzero = norm2 > 0
        inside = np.sum(orbit_size[keep][nonzero] / norm2[nonzero]**2)
        amplitude /= 1 - x / (2 * pi**3) * (lattice_sum - inside)
        values.append(pi * amplitude**2 / x**3)
    # Extrapolation in 1/cut^2 reduces the remaining cutoff error.
    low, high = values
    return (CUT_HIGH**2 * high - CUT_LOW**2 * low) / (CUT_HIGH**2 - CUT_LOW**2)


# ---------- radial solver: sphere with zero slope at its surface ----------
def radial_state(radius, lam=0.0, well=0.0, well_range=0.1, size=50):
    """Energy and n(0) for U = -1/r + lam*r^2 - well*exp(-r/well_range)."""
    t, w = np.polynomial.legendre.leggauss(220)
    r = radius * (1 + t) / 2
    weight = w * radius / 2 * r**2
    basis = np.array([eval_jacobi(j, 0, 2, t) for j in range(size)])
    slope = np.zeros_like(basis)
    for j in range(1, size):
        slope[j] = (j + 3) / radius * eval_jacobi(j - 1, 1, 3, t)
    origin = np.array([eval_jacobi(j, 0, 2, -1.0) for j in range(size)])
    norm = np.sqrt((basis**2 * weight).sum(axis=1))
    basis, slope = basis / norm[:, None], slope / norm[:, None]
    origin = origin / norm
    potential = -1 / r + lam * r**2 - well * np.exp(-r / well_range)
    ham = 0.5 * (slope * weight) @ slope.T
    ham += (basis * (weight * potential)) @ basis.T
    energy, vec = eigh(0.5 * (ham + ham.T), subset_by_index=[0, 0])
    return energy[0], (origin @ vec[:, 0])**2 / (4 * pi)


# ---------- superposed isolated envelopes ----------
def overlap(R):
    return np.exp(-R) * (1 + R + R**2 / 3)


def superposition_ratio(x):
    R = x * np.sqrt((integer_vectors(7)**2).sum(axis=1))
    return np.sum(np.exp(-R))**2 / np.sum(overlap(R))


def background_law(x):
    lam = -2 * pi / (3 * x**3)
    return 1 + 11 * lam - 2179 / 8 * lam**2


# Overlap integral from the momentum-space definition.
R_test = 4.0
overlap_numeric = 32 / pi * quad(
    lambda p: p**2 * np.sinc(p * R_test / pi) / (1 + p**2)**4,
    0, 60, limit=400)[0]
assert abs(overlap_numeric - overlap(R_test)) < 1e-6

# Both coefficients of the response to lam*r^2.
step = 5e-4
n_plus = pi * radial_state(16, step)[1]
n_zero = pi * radial_state(16)[1]
n_minus = pi * radial_state(16, -step)[1]
first_coef = (n_plus - n_minus) / (2 * step)
second_coef = (n_plus + n_minus - 2 * n_zero) / (2 * step**2)
assert abs(n_zero - 1) < 1e-6
assert abs(first_coef - 11) < 0.05
assert abs(second_coef + 2179 / 8) < 0.03 * 2179 / 8

# Neutral images give no 1/V term; a uniform background does.
R_cell = 12.0
V_cell = 4 * pi * R_cell**3 / 3
neutral_shift = pi * radial_state(R_cell)[1] - 1
charged_shift = pi * radial_state(R_cell, -1 / (2 * R_cell**3))[1] - 1
linear_shift = -22 * pi / 3 / V_cell
assert abs(neutral_shift) < 0.02 * abs(linear_shift)
assert abs(charged_shift / linear_shift - 1) < 0.05

# Small-cell law: V*n(0) = 1 + (lattice_sum/pi^3)*x + ...
x_small = 0.02
small_slope = (supercell_ratio(x_small) * x_small**3 / pi - 1) / x_small
assert abs(small_slope / (lattice_sum / pi**3) - 1) < 0.03

# Dip below the isolated value, compared with superposed isolated envelopes.
gamma = {x: supercell_ratio(x) for x in (4.0, 6.0, 8.0)}
summed = {x: superposition_ratio(x) for x in gamma}
for x in gamma:
    assert gamma[x] < 1 and summed[x] < 1
    assert 0.5 < gamma[x] / summed[x] < 1.5
twisted = {x: supercell_ratio(x, 0.25) for x in (6.0, 8.0)}
twist_error = abs(twisted[8.0] - background_law(8.0))
gamma_error = abs(gamma[8.0] - background_law(8.0))
assert twist_error < 0.015
assert gamma_error > 3 * twist_error


def two_cell_intercept(x1, n1, x2, n2):
    return (x2**3 * n2 - x1**3 * n1) / (x2**3 - x1**3)


intercept = two_cell_intercept(6.0, twisted[6.0], 8.0, twisted[8.0])
gamma_intercept = two_cell_intercept(6.0, gamma[6.0], 8.0, gamma[8.0])
assert abs(intercept - 1) < 0.03
assert abs(intercept - 1) < abs(twisted[8.0] - 1)

# ---------- worked example: rough values, regime of P in Si ----------
epsilon, mass, lattice_nm = 12.0, 0.3, 0.54
gamma_MHz_T, enhancement = 17.2, 1000.0
bohr_nm = const.value("Bohr radius") * 1e9
hartree_meV = const.value("Hartree energy in eV") * 1e3
a_nm = bohr_nm * epsilon / mass
binding_meV = 0.5 * hartree_meV * mass / epsilon**2
n_inf_nm3 = 1 / (pi * a_nm**3)
g_e = abs(const.value("electron g factor"))
mu_B = const.value("Bohr magneton")
A_inf_MHz = (2 / 3 * const.mu_0 * g_e * mu_B * gamma_MHz_T
             * enhancement * n_inf_nm3 * 1e27)

print(f"dielectric constant {epsilon:.0f}, mass {mass:.1f} m_e, "
      f"lattice constant {lattice_nm:.2f} nm")
print(f"nuclear gamma/2pi {gamma_MHz_T:.1f} MHz/T, "
      f"Bloch enhancement {enhancement:.0f}")
print(f"donor radius a = {a_nm:.3f} nm")
print(f"effective-mass binding = {binding_meV:.1f} meV")
print(f"isolated envelope density = {n_inf_nm3:.5f} nm^-3")
print(f"isolated model coupling A/h = {A_inf_MHz:.2f} MHz")
print(f"lattice sum S4 = {lattice_sum:.3f}; S4/pi^3 = "
      f"{lattice_sum / pi**3:.4f}; from diagonalization {small_slope:.4f}")
print(f"overlap S(4a): formula {overlap(R_test):.5f}, "
      f"quadrature {overlap_numeric:.5f}")
print(f"response coefficients, radial solver: {first_coef:.3f}, "
      f"{second_coef:.1f}; formula 11, {-2179 / 8:.1f}")
print(f"1/V coefficient 22*pi/3 = {22 * pi / 3:.2f} (units of a^3)")
print(f"sphere of radius {R_cell:.0f} a: shift of n(0)/n_inf, neutral images "
      f"{neutral_shift:.1e}, background {charged_shift:.2e}, "
      f"linear law {linear_shift:.2e}")

print("zone-centre cells: atoms, L (nm), L/a, n(0)/n_inf")
cells = []
for N in (3, 4, 5, 6, 8):
    L = N * lattice_nm
    ratio = supercell_ratio(L / a_nm)
    cells.append((L / a_nm, ratio))
    print(f"  {8 * N**3:5d}  {L:.2f}  {L / a_nm:.3f}  {ratio:.3f}")
small_intercept = two_cell_intercept(*cells[0], *cells[1])
large_intercept = two_cell_intercept(*cells[-2], *cells[-1])
assert abs(small_intercept - large_intercept) > 0.3
fit = np.polyfit([x**-3 for x, _ in cells], [n for _, n in cells], 1)
print(f"1/V intercept / n_inf: two smallest {small_intercept:.3f}, "
      f"two largest {large_intercept:.3f}, line through all {fit[1]:.3f}")

print("larger cells: L/a, L (nm), zone-centre ratio, superposition ratio")
for x in gamma:
    print(f"  {x:.0f}  {x * a_nm:.1f}  {gamma[x]:.3f}  {summed[x]:.3f}")
print("phase-cancelled cells: L/a, atoms (thousands), ratio, background law")
for x in twisted:
    atoms = 8 * (x * a_nm / lattice_nm)**3 / 1000
    print(f"  {x:.0f}  {atoms:.0f}  {twisted[x]:.4f}  {background_law(x):.4f}")
print(f"two-cell intercept / n_inf: phase-cancelled {intercept:.4f}, "
      f"zone centre {gamma_intercept:.4f}")
print(f"extrapolated model coupling = {intercept * A_inf_MHz:.2f} MHz")

# ---------- neglected effects ----------
# Central cell: a short-range well tuned to a rough binding energy.
target_meV = 45.0
target = -0.5 * target_meV / binding_meV
depth = brentq(lambda d: radial_state(12, well=d)[0] - target, 0, 72)
n_core = radial_state(12, well=depth)[1]
core_up = radial_state(12, step, depth)[1]
core_down = radial_state(12, -step, depth)[1]
core_slope = (core_up - core_down) / (2 * step * n_core)
assert n_core * pi > 1 and 0 < core_slope < 11
print(f"central-cell well: range {0.1 * a_nm:.2f} nm, "
      f"binding {target_meV:.0f} meV")
print(f"  contact density raised by factor {n_core * pi:.2f}; "
      f"1/V coefficient {2 * pi / 3 * core_slope:.2f} (units of a^3)")


# Anisotropic mass: variational ellipsoidal envelope, in atomic units.
def ellipsoid(m_t, m_l):
    t, w = np.polynomial.legendre.leggauss(60)

    def energy(logs):
        across, along = np.exp(logs)
        kinetic = 1 / (3 * m_t * across**2) + 1 / (6 * m_l * along**2)
        inverse_r = 0.5 * np.sum(
            w / np.sqrt(across**2 * (1 - t**2) + along**2 * t**2))
        return kinetic - inverse_r / epsilon

    best = minimize(energy, np.log([45.0, 30.0]), method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-13, "maxiter": 2000})
    return np.exp(best.x) * bohr_nm, -best.fun * hartree_meV


round_radii, round_binding = ellipsoid(mass, mass)
assert np.allclose(round_radii, a_nm, rtol=1e-3)
assert abs(round_binding / binding_meV - 1) < 1e-5
m_t, m_l = 0.2, 0.9
(across_nm, along_nm), ellipsoid_meV = ellipsoid(m_t, m_l)
print(f"anisotropic masses {m_t:.1f}, {m_l:.1f} m_e: radii {across_nm:.2f} and "
      f"{along_nm:.2f} nm, binding {ellipsoid_meV:.1f} meV")
print(f"  contact density relative to isotropic model "
      f"{a_nm**3 / (across_nm**2 * along_nm):.2f}")

# Zone-centre sampling misses the folded valley minima.
valley = 0.85
print(f"valley at {valley:.2f} of 2pi/lattice constant: atoms, "
      "folded offset (2pi/L), offset energy (meV)")
for N in (4, 6, 8):
    offset = valley * N - round(valley * N)
    q = 2 * pi * offset / (N * lattice_nm / bohr_nm)
    print(f"  {8 * N**3:5d}  {offset:+.2f}  "
          f"{q**2 / (2 * m_l) * hartree_meV:.1f}")

cell_density = 1e21 / (8 * lattice_nm)**3
metal_density = 1e21 * (0.25 / a_nm)**3
print(f"donor density of 4096-atom cell = {cell_density:.2e} cm^-3")
print(f"rough metallic limit (0.25/a)^3 = {metal_density:.2e} cm^-3")
print(f"thermal energy at 10 K = {const.k * 10 / const.e * 1e3:.2f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
dielectric constant 12, mass 0.3 m_e, lattice constant 0.54 nm
nuclear gamma/2pi 17.2 MHz/T, Bloch enhancement 1000
donor radius a = 2.117 nm
effective-mass binding = 28.3 meV
isolated envelope density = 0.03356 nm^-3
isolated model coupling A/h = 8.98 MHz
lattice sum S4 = 16.532; S4/pi^3 = 0.5332; from diagonalization 0.5364
overlap S(4a): formula 0.18926, quadrature 0.18926
response coefficients, radial solver: 11.005, -272.8; formula 11, -272.4
1/V coefficient 22*pi/3 = 23.04 (units of a^3)
sphere of radius 12 a: shift of n(0)/n_inf, neutral images -6.1e-07, background -3.21e-03, linear law -3.18e-03
zone-centre cells: atoms, L (nm), L/a, n(0)/n_inf
    216  1.62  0.765  10.642
    512  2.16  1.020  5.184
   1000  2.70  1.276  3.072
   1728  3.24  1.531  2.063
   4096  4.32  2.041  1.181
1/V intercept / n_inf: two smallest 1.201, two largest 0.537, line through all 0.838
larger cells: L/a, L (nm), zone-centre ratio, superposition ratio
  4  8.5  0.558  0.411
  6  12.7  0.654  0.749
  8  16.9  0.858  0.939
phase-cancelled cells: L/a, atoms (thousands), ratio, background law
  6  104  0.8790  0.8677
  8  247  0.9477  0.9504
two-cell intercept / n_inf: phase-cancelled 0.9979, zone centre 1.0073
extrapolated model coupling = 8.96 MHz
central-cell well: range 0.21 nm, binding 45 meV
  contact density raised by factor 5.72; 1/V coefficient 5.90 (units of a^3)
anisotropic masses 0.2, 0.9 m_e: radii 2.40 and 1.41 nm, binding 29.1 meV
  contact density relative to isotropic model 1.17
valley at 0.85 of 2pi/lattice constant: atoms, folded offset (2pi/L), offset energy (meV)
    512  +0.40  57.3
   1728  +0.10  1.6
   4096  -0.20  3.6
donor density of 4096-atom cell = 1.24e+19 cm^-3
rough metallic limit (0.25/a)^3 = 1.65e+18 cm^-3
thermal energy at 10 K = 0.86 meV
ALL CHECKS PASSED
```
